## Stevens factors and axial levels of a Yb³⁺ model site

**Problem.** I model Yb³⁺ ($4f^{13}$, $^2F_{7/2}$: $L=3$, $S=1/2$, $J=7/2$) in YbMgGaO₄ by an axial crystal field. Each electron has the potential energy $\sum_k A_k r^k f_k(\cos\vartheta)$, with

- $f_2=3x^2-1$
- $f_4=35x^4-30x^2+3$
- $f_6=231x^6-315x^4+105x^2-5$

The assumed strengths $a_k=A_k\langle r^k\rangle$ are $a_2=$ 30 meV, $a_4=$ 20 meV and $a_6=$ 10 meV. $L$, $S$ and $J$ are taken as good quantum numbers. Find the Stevens factors $\theta_k(J)$ and the doublet energies.

**Operators.** For angular momentum $j$, with $X=j(j+1)$, the diagonal elements of $O_k^0(j)$ are

- $O_2^0=3m^2-X$
- $O_4^0=35m^4-(30X-25)m^2+3X^2-6X$
- $O_6^0=231m^6-(315X-735)m^4+(105X^2-525X+294)m^2-5X^3+40X^2-60X$

Setting $m=j$ and factoring, I get

$$\langle jj|O_k^0|jj\rangle=c_k\frac{(2j)!}{(2j-k)!},\qquad c_2=c_4=\tfrac12,\quad c_6=\tfrac14 .$$

**From L to J.** Inside the multiplet, $O_k^0(L)$ and $O_k^0(J)$ are both the $q=0$ component of a rank-$k$ tensor. By the Wigner–Eckart theorem they are proportional, so $\theta_k(L)O_k^0(L)\to\theta_k(J)O_k^0(J)$. I use the convention $\langle jm|T^k_q|jm'\rangle=(-1)^{j-m}\begin{pmatrix}j&k&j\\-m&q&m'\end{pmatrix}\langle j\|T^k\|j\rangle$. The decoupling theorem for an operator acting on $L$ then gives, for $k\le 2J$,

$$\theta_k(J)=\theta_k(L)(-1)^{L+S+J+k}(2J+1)\begin{Bmatrix}L&J&S\\J&L&k\end{Bmatrix}\frac{\langle L\|O_k\|L\rangle}{\langle J\|O_k\|J\rangle}.$$

For $J=L+S$ I can bypass the 6j symbol: $|J,J\rangle=|L,L\rangle|S,S\rangle$. Equating the two expectation values in this state cancels $c_k$:

$$\frac{\theta_k(J)}{\theta_k(L)}=\frac{(2L)!\,(2J-k)!}{(2L-k)!\,(2J)!}.$$

**Factors of the term.** The full shell is spherical and contributes zero for $k>0$. Removing the electron with $m=-3$ and spin down leaves $M_L=3$, $M_S=1/2$. Its angular density in $x=\cos\vartheta$ is $\tfrac{35}{32}(1-x^2)^3$, so

$$\theta_k(L)=-\frac{\int_{-1}^{1}\tfrac{35}{32}(1-x^2)^3f_k(x)\,dx}{\langle 33|O_k^0|33\rangle}.$$

With $B_k=\theta_k(J)\,a_k$:

| $k$ | $\theta_k(L)$ | ratio | $\theta_k(J)$ | $B_k$ (meV) |
|---|---|---|---|---|
| 2 | 2/45 | 5/7 | 2/63 | 0.952 |
| 4 | −2/495 | 3/7 | −2/1155 | −0.0346 |
| 6 | 4/3861 | 1/7 | 4/27027 | 0.00148 |

**Levels.** The Hamiltonian $\sum_k B_kO_k^0(J)$ is diagonal in $M$ and even in $M$, which gives four doublets with $E_M=\sum_k B_k\langle JM|O_k^0|JM\rangle$:

| $\lvert M\rvert$ | $O_2^0$ | $O_4^0$ | $O_6^0$ | $E_M$ (meV) | $E_M-E_{1/2}$ (meV) |
|---|---|---|---|---|---|
| 1/2 | -15 | 540 | -6300 | -42.31 | 0 |
| 3/2 | -9 | -180 | 11340 | 14.45 | 56.76 |
| 5/2 | 3 | -780 | -6300 | 20.55 | 62.86 |
| 7/2 | 21 | 420 | 1260 | 7.32 | 49.63 |

**Answer.** The Stevens factors are those in the $\theta_k(J)$ column. For the assumed field the model's ground doublet is $M=\pm1/2$, and its first excited doublet, $M=\pm7/2$, lies 49.63 meV higher.